# Uniform law for the first-to-second breakdown time ratio: a numerical check

```python
"""
Result under test: if breakdowns form a Poisson process of mean count
M(t) = (t/eta)**b, then U = (T1/T2)**b is uniform on (0,1) and independent
of T2, where T1 < T2 are the first two breakdown times of one device.
eta: time at which the mean count is one; b: slope (dimensionless).
Also tested: slope estimation from ln(T2/T1), and departures caused by
removed segments, voltage droop, finite time resolution, extrinsic failures.
Times are in s, fields in MV/cm.
"""
import numpy as np
from scipy import integrate, special, stats

rng = np.random.default_rng(20417)

# Rough typical values for a SiCOH-like low-k comb under accelerated stress
b, eta = 1.2, 1000.0
spacing_nm, voltage = 50.0, 25.0
gamma = 4.0                      # field acceleration, cm/MV
sigma_device_nm, sigma_segment_nm = 2.0, 1.0
segments, devices, t_end = 50, 60, 3000.0
segment_ohm, source_ohm, reading_s = 1.0e6, 1.0e3, 1.0
field = 10.0 * voltage / spacing_nm          # 1 V/nm = 10 MV/cm
spread_device = gamma * field * sigma_device_nm / spacing_nm
spread_segment = gamma * field * sigma_segment_nm / spacing_nm


def mean_count(t):
    return (t / eta) ** b


def ratio_probability(count, r, stop=np.inf):
    """P(T1/T2 <= r and T2 <= stop), summed over cells for T1,
    using only Poisson probabilities of empty intervals."""
    edges = np.r_[0.0, np.geomspace(1e-10 * eta, 40 * eta, 20001)]
    low, high = edges[:-1], edges[1:]
    mid = 0.5 * (low + high)
    first = np.exp(-count(low)) - np.exp(-count(high))
    use = mid / r < stop
    mid, first = mid[use], first[use]
    empty_to_ratio = np.exp(-(count(mid / r) - count(mid)))
    if np.isinf(stop):
        empty_to_stop = 0.0
    else:
        empty_to_stop = np.exp(-(count(stop) - count(mid)))
    return np.sum(first * (empty_to_ratio - empty_to_stop))


# Uniform law from independent increments, with and without an end of test
levels = np.array([0.05, 0.1, 0.25, 0.5, 0.75, 0.9])
full = np.array([ratio_probability(mean_count, u ** (1 / b)) for u in levels])
both_seen = ratio_probability(mean_count, 1.0, t_end)
stopped = np.array([ratio_probability(mean_count, u ** (1 / b), t_end)
                    for u in levels]) / both_seen
x_end = mean_count(t_end)
assert np.max(abs(full - levels)) < 1e-5
assert np.max(abs(stopped - levels)) < 1e-5
assert abs(both_seen - (1 - np.exp(-x_end) * (1 + x_end))) < 1e-5

# Poisson process made by thinning a constant-rate process (valid for b >= 1)
n_thin = 20000
t_max = eta * 8 ** (1 / b)
rate_max = b / eta * (t_max / eta) ** (b - 1)
candidates = np.cumsum(rng.exponential(1 / rate_max, (n_thin, 50)), axis=1)
assert np.all(candidates[:, -1] > t_max)
keep = rng.random(candidates.shape) < (candidates / t_max) ** (b - 1)
events = np.where(keep & (candidates < t_max), candidates, np.inf)
events = np.sort(events, axis=1)[:, :2]
events = events[np.isfinite(events[:, 1])]
p1, p2 = events.T
u_thin = (p1 / p2) ** b
ks_limit = 1.95 / np.sqrt(len(u_thin))       # about 0.1 percent false alarms
ks_thin = stats.kstest(u_thin, "uniform").statistic
rank_corr = stats.spearmanr(u_thin, p2).statistic
assert ks_thin < ks_limit
assert abs(rank_corr) < 4 / np.sqrt(len(u_thin))


def mean_u_given_first(x):
    return x * np.exp(x) * special.exp1(x)


early = p1 < 0.2 * eta
early_u = u_thin[early].mean()
early_theory = mean_u_given_first(mean_count(p1[early])).mean()
early_error = u_thin[early].std() / np.sqrt(early.sum())
assert abs(early_u - early_theory) < 4 * early_error + 0.001
assert early_u < 0.4


# Separate Weibull segments; a failed segment can fail only once
def first_two(shares, n, device_eta):
    life = rng.weibull(b, (n, len(shares))) * shares ** (-1 / b)
    pair = np.partition(life, 1, axis=1)[:, :2]
    return (pair * np.reshape(device_eta, (-1, 1))).T


def segment_cdf(u, shares):
    u = np.asarray(u)[..., None]
    return np.sum(shares * u / (u + (1 - shares) * (1 - u)), axis=-1)


grid = np.linspace(0.0005, 0.9995, 1999)
for shares in (np.full(5, 0.2), np.array([0.5, 0.2, 0.15, 0.1, 0.05])):
    s1, s2 = first_two(shares, 40000, eta)
    sample = (s1 / s2) ** b
    distance = stats.kstest(sample, lambda u: segment_cdf(u, shares)).statistic
    assert distance < 1.95 / np.sqrt(40000)
    assert stats.kstest(sample, "uniform").statistic > 0.03
for m in (5, segments):
    c = 1 - 1 / m
    peak = np.max(abs(segment_cdf(grid, np.full(m, 1 / m)) - grid))
    assert abs(peak - (1 - np.sqrt(c)) / (1 + np.sqrt(c))) < 1e-5
equal_shift = peak

z = stats.norm.ppf((np.arange(segments) + 0.5) / segments)
shares = np.exp(b * spread_segment * z)
shares /= shares.sum()
uneven_shift = np.max(abs(segment_cdf(grid, shares) - grid))
segment_log = -np.sum(np.log(1 - shares))
s1, s2 = first_two(shares, 200000, eta)
assert abs(np.mean(b * np.log(s2 / s1)) - segment_log) < 4 / np.sqrt(200000)

# Pairs too close in time to be separated
missed = 1 - integrate.quad(
    lambda x: np.exp(-mean_count(eta * x ** (1 / b) + reading_s)),
    0, 60, points=[0.001, 0.1, 1, 5], limit=300)[0]
missed_sample = np.mean(s2 - s1 < reading_s)
assert abs(missed_sample - missed) < 4 * np.sqrt(missed / 200000) + 0.03 * missed


# Slower ageing after the first breakdown, by clock factor a
def droop_cdf(v, a):
    q = np.asarray(v) ** (1 / b)
    return (q / (q + a * (1 - q))) ** b


delayed = p1 + (p2 - p1) / 0.5
v_sample = (p1 / delayed) ** b
assert stats.kstest(v_sample, lambda v: droop_cdf(v, 0.5)).statistic < ks_limit
assert stats.kstest(v_sample, "uniform").statistic > 0.05
droop_v = voltage / segment_ohm * source_ohm
droop_field = 10 * droop_v / spacing_nm
clock = np.exp(-gamma * droop_field)
droop_shift = np.max(abs(droop_cdf(grid, clock) - grid))
droop_log = integrate.quad(lambda v: droop_cdf(v, clock) / v, 0, 1)[0]

# Extrinsic failures: 0.1 mean counts at eta, slope 0.5
extrinsic_count, extrinsic_slope = 0.1, 0.5


def mixed_count(t):
    return mean_count(t) + extrinsic_count * (t / eta) ** extrinsic_slope


coarse = np.linspace(0.01, 0.99, 99)
mixed = np.array([ratio_probability(mixed_count, u ** (1 / b)) for u in coarse])
extrinsic_shift = np.max(abs(mixed - coarse))
assert extrinsic_shift > 0.01

# Many wafers with device spread, uneven segments and an end of test
wafers = 2000
device_eta = eta * np.exp(-spread_device * rng.standard_normal(wafers * devices))
w1, w2 = first_two(shares, wafers * devices, device_eta)
w1, w2 = w1.reshape(wafers, devices), w2.reshape(wafers, devices)
seen = w2 <= t_end
pairs = seen.sum(axis=1)
log_sum = np.sum(np.where(seen, np.log(w2 / w1), 0.0), axis=1)
slope = (pairs - 1) / log_sum
lower = stats.chi2.ppf(0.025, 2 * pairs) / (2 * log_sum)
upper = stats.chi2.ppf(0.975, 2 * pairs) / (2 * log_sum)
coverage = np.mean((lower < b) & (b < upper))
assert abs(coverage - 0.95) < 0.02
assert abs(slope.mean() * segment_log / b - 1) < 0.015

sd_first = np.sqrt(np.pi ** 2 / (6 * b ** 2) + spread_device ** 2)
apparent = np.pi / (np.sqrt(6) * sd_first)
assert abs(np.log(w1).std() / sd_first - 1) < 0.015
wafer_apparent = np.pi / (np.sqrt(6) * np.log(w1[0]).std(ddof=1))
k = np.flatnonzero(seen[0])[0]

print(f"slope b {b:.2f}; eta {eta:.0f} s; end of test {t_end:.0f} s")
print(f"spacing {spacing_nm:.0f} nm; voltage {voltage:.0f} V; field {field:.2f} MV/cm")
print(f"field acceleration {gamma:.1f} cm/MV; segments per device {segments}")
print(f"spacing sigma: devices {sigma_device_nm:.1f} nm, segments {sigma_segment_nm:.1f} nm")
print(f"sigma of ln eta between devices {spread_device:.3f}")
print(f"sigma of ln eta between segments {spread_segment:.3f}")
print("UNIFORM LAW: level u, P(U<=u), P(U<=u given T2<=end)")
for u, f, g in zip(levels, full, stopped):
    print(f"  {u:.2f}  {f:.6f}  {g:.6f}")
print(f"mean count at end of test {x_end:.4f}")
print(f"probability both breakdowns seen, no device spread {both_seen:.4f}")
print(f"median T2/T1 {2 ** (1 / b):.3f}; 90th percentile {10 ** (1 / b):.3f}")
print(f"thinned process: pairs {len(u_thin)}, KS distance {ks_thin:.4f}, limit {ks_limit:.4f}")
print(f"rank correlation of U and T2 {rank_corr:.4f}")
print(f"mean U for T1 < 0.2 eta: sample {early_u:.4f}, theory {early_theory:.4f}")
print("EXAMPLE WAFER (simulated)")
print(f"devices {devices}; pairs seen {pairs[0]}; sum ln(T2/T1) {log_sum[0]:.3f}")
print(f"first seen pair: T1 {w1[0, k]:.2f} s, T2 {w2[0, k]:.2f} s")
print(f"its T1/T2 {w1[0, k] / w2[0, k]:.4f}; its U {(w1[0, k] / w2[0, k]) ** b:.4f}")
print(f"slope from ratios {slope[0]:.3f}; 95% interval {lower[0]:.3f} to {upper[0]:.3f}")
print(f"slope from spread of first times {wafer_apparent:.3f}")
print(f"MANY WAFERS: {wafers}; mean slope from ratios {slope.mean():.4f}")
print(f"interval coverage {coverage:.4f}")
print(f"expected sd of ln T1 {sd_first:.4f}; sampled {np.log(w1).std():.4f}")
print(f"apparent slope from that expected spread {apparent:.4f}")
print("NEGLECTED EFFECTS: largest shift of P(U<=u)")
print(f"removed segment: equal {equal_shift:.5f}, uneven {uneven_shift:.5f}")
print(f"mean of -ln U with uneven segments {segment_log:.5f} (ideal 1)")
print(f"segment resistor {segment_ohm / 1e6:.1f} Mohm; source {source_ohm / 1e3:.1f} kohm")
print(f"droop {1000 * droop_v:.1f} mV; field loss {droop_field:.4f} MV/cm; clock {clock:.4f}")
print(f"droop shift {droop_shift:.5f}; mean of -ln U {droop_log:.5f}")
print(f"reading interval {reading_s:.1f} s; unresolved pairs {100 * missed:.3f} %")
print(f"extrinsic count at eta {extrinsic_count:.2f}, slope {extrinsic_slope:.2f}")
print(f"extrinsic shift {extrinsic_shift:.4f}")
print("tests ok")
```

Printed output:

```
slope b 1.20; eta 1000 s; end of test 3000 s
spacing 50 nm; voltage 25 V; field 5.00 MV/cm
field acceleration 4.0 cm/MV; segments per device 50
spacing sigma: devices 2.0 nm, segments 1.0 nm
sigma of ln eta between devices 0.800
sigma of ln eta between segments 0.400
UNIFORM LAW: level u, P(U<=u), P(U<=u given T2<=end)
  0.05  0.050000  0.050000
  0.10  0.100000  0.100000
  0.25  0.250000  0.250000
  0.50  0.500000  0.500000
  0.75  0.750000  0.750000
  0.90  0.900000  0.900000
mean count at end of test 3.7372
probability both breakdowns seen, no device spread 0.8872
median T2/T1 1.782; 90th percentile 6.813
thinned process: pairs 19935, KS distance 0.0045, limit 0.0138
rank correlation of U and T2 -0.0075
mean U for T1 < 0.2 eta: sample 0.1534, theory 0.1524
EXAMPLE WAFER (simulated)
devices 60; pairs seen 49; sum ln(T2/T1) 34.457
first seen pair: T1 554.41 s, T2 586.88 s
its T1/T2 0.9447; its U 0.9340
slope from ratios 1.393; 95% interval 1.052 to 1.847
slope from spread of first times 1.253
MANY WAFERS: 2000; mean slope from ratios 1.1835
interval coverage 0.9415
expected sd of ln T1 1.3350; sampled 1.3379
apparent slope from that expected spread 0.9607
NEGLECTED EFFECTS: largest shift of P(U<=u)
removed segment: equal 0.00505, uneven 0.00630
mean of -ln U with uneven segments 1.01267 (ideal 1)
segment resistor 1.0 Mohm; source 1.0 kohm
droop 25.0 mV; field loss 0.0050 MV/cm; clock 0.9802
droop shift 0.00527; mean of -ln U 1.01095
reading interval 1.0 s; unresolved pairs 0.111 %
extrinsic count at eta 0.10, slope 0.50
extrinsic shift 0.0263
tests ok
```
